# Estimating the Brillouin Oscillation Frequency in Silicon at 800 nm: verification in Python

```python
"""
Result under test: a strain pulse moving at speed v into a medium of index n
makes the normal-incidence reflectance oscillate at f = 2 n v / lambda.
n: refractive index; v: longitudinal sound speed; lambda: vacuum wavelength;
alpha: optical intensity absorption coefficient; k0 = 2 pi / lambda.
Optical fields vary as exp(-i omega t). Lengths are in metres, times in
seconds, unless a name says otherwise. Silicon data other than n and v are
rough typical values, used to size neglected effects.
"""
import numpy as np
from scipy.constants import c, e, epsilon_0, m_e
from scipy.optimize import brentq, curve_fit

n = 3.69
v = 8430.0
wavelength = 800e-9
alpha = 8.5e4
k0 = 2 * np.pi / wavelength
n_complex = n + 1j * alpha / (2 * k0)
frequency = 2 * n * v / wavelength

# Index pulse and observation times (the pulse is clear of the surface).
peak_dn = 1e-4
sigma = 15e-9
times = np.linspace(12e-12, 240e-12, 401)


def gaussian(x):
    return peak_dn * np.exp(-x**2 / (2 * sigma**2))


def bipolar(x):
    return gaussian(x) * x / sigma


def stack_reflectance(profile, angle_deg=0.0, step=1e-9):
    """Reflectance of the layered solid for s-polarized light."""
    sine = np.sin(np.radians(angle_deg))
    edges_mid = np.arange(0.5 * step, 2200e-9, step)
    kz_below = k0 * np.sqrt(n_complex**2 - sine**2) * np.ones(len(times))
    r = np.zeros(len(times), dtype=complex)
    for depth in edges_mid[::-1]:
        index = n_complex + profile(depth - v * times)
        kz = k0 * np.sqrt(index**2 - sine**2)
        interface = (kz - kz_below) / (kz + kz_below)
        r = (interface + r) / (1 + interface * r)
        r = r * np.exp(2j * kz * step)
        kz_below = kz
    kz_air = k0 * np.sqrt(1 - sine**2)
    interface = (kz_air - kz_below) / (kz_air + kz_below)
    r = (interface + r) / (1 + interface * r)
    return np.abs(r)**2


def damped_wave(t_ps, a, b, f_thz, rate, offset):
    phase = 2 * np.pi * f_thz * t_ps
    return np.exp(-rate * t_ps) * (a * np.cos(phase) + b * np.sin(phase)) + offset


def fit_oscillation(signal):
    """Return fitted frequency (Hz), decay rate (1/s), initial amplitude."""
    t_ps = times * 1e12
    scale = np.max(np.abs(signal))
    y = signal / scale
    spectrum = np.abs(np.fft.rfft(y - y.mean(), 16384))
    grid = np.fft.rfftfreq(16384, t_ps[1] - t_ps[0])
    guess = grid[np.argmax(spectrum)]
    p, _ = curve_fit(damped_wave, t_ps, y, p0=[0.5, 0.5, guess, 0.0, 0.0])
    return p[2] * 1e12, p[3] * 1e12, np.hypot(p[0], p[1]) * scale


# Full layered calculation against the frequency and damping formulas.
R0 = np.abs((1 - n_complex) / (1 + n_complex))**2
signal = stack_reflectance(gaussian) - R0
f_fit, decay_fit, amplitude_fit = fit_oscillation(signal)
assert abs(f_fit / frequency - 1) < 2e-4
assert abs(decay_fit / (alpha * v) - 1) < 0.01

# Halving the layer thickness must not move the fitted frequency.
f_fine, _, _ = fit_oscillation(stack_reflectance(gaussian, step=0.5e-9) - R0)
assert abs(f_fine / f_fit - 1) < 1e-4

# The frequency must not depend on the shape of the pulse.
f_bipolar, _, _ = fit_oscillation(stack_reflectance(bipolar) - R0)
assert abs(f_bipolar / frequency - 1) < 2e-4

# Weak-scattering waveform, including its amplitude, sign and phase.
q_complex = 2 * n_complex * k0
integral = (peak_dn * sigma * np.sqrt(2 * np.pi)
            * np.exp(-(q_complex * sigma)**2 / 2)
            * np.exp(1j * q_complex * v * times))
r_surface = (1 - n_complex) / (1 + n_complex)
delta_r = 1j * k0 * 4 * n_complex / (1 + n_complex)**2 * integral
weak_signal = 2 * np.real(np.conj(r_surface) * delta_r)
waveform_error = np.max(np.abs(weak_signal - signal)) / np.max(np.abs(signal))
assert waveform_error < 0.005


# Oblique incidence.
def tilted_frequency(angle_deg):
    return frequency * np.sqrt(1 - (np.sin(np.radians(angle_deg)) / n)**2)


tilted_signal = stack_reflectance(gaussian, 45.0)
f_tilt_fit, _, _ = fit_oscillation(tilted_signal - tilted_signal.mean())
assert abs(f_tilt_fit / tilted_frequency(45.0) - 1) < 2e-4

# Probe bandwidth: average the oscillation over a Gaussian spectrum.
bandwidth = 10e-9
dn_dlambda = -7e-4 / 1e-9
n_group = n - wavelength * dn_dlambda
f_spread = 2 * v * n_group / wavelength**2 * bandwidth
dephasing_time = 2 * np.sqrt(np.log(2)) / (np.pi * f_spread)
offsets = np.linspace(-3 * bandwidth, 3 * bandwidth, 2001)
weights = np.exp(-4 * np.log(2) * (offsets / bandwidth)**2)
weights /= weights.sum()
f_each = 2 * v * (n + dn_dlambda * offsets) / (wavelength + offsets)


def envelope_excess(t):
    return abs(np.sum(weights * np.exp(2j * np.pi * f_each * t))) - np.exp(-1)


dephasing_numeric = brentq(envelope_excess, 1e-12, 2 * dephasing_time)
assert abs(dephasing_numeric / dephasing_time - 1) < 0.01

# Moving reflector: equal phases on z = v t fix the reflected frequency.
f_light = c / wavelength


def phase_mismatch(shift):
    return f_light * (1 - n * v / c) - (f_light - shift) * (1 + n * v / c)


f_doppler = brentq(phase_mismatch, 0.0, 3 * frequency, xtol=1.0)
retardation = f_doppler / frequency - 1
assert abs(retardation) < 2 * n * v / c

# Crystal direction: diagonalize the elastic wave equation of a cubic solid.
C11, C12, C44, density = 166e9, 64e9, 80e9, 2330.0


def longitudinal_speed(direction):
    u = np.array(direction, dtype=float)
    u /= np.linalg.norm(u)
    matrix = (C12 + C44) * np.outer(u, u)
    np.fill_diagonal(matrix, C11 * u**2 + C44 * (1 - u**2))
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1] / density)


v100, v110, v111 = [longitudinal_speed(d) for d in
                    ([1, 0, 0], [1, 1, 0], [1, 1, 1])]
assert abs(v100 / v - 1) < 0.01

# Heating, carriers and lattice dispersion.
heating = 50.0
dn_dT, dlnv_dT = 3e-4, -3.5e-5
heat_n = dn_dT * heating / n
heat_v = dlnv_dT * heating
heat_total = (1 + heat_n) * (1 + heat_v) - 1
carriers, optical_mass = 1e25, 0.15 * m_e
omega = 2 * np.pi * f_light
dn_carriers = -carriers * e**2 / (2 * n * epsilon_0 * optical_mass * omega**2)
q = 2 * n * k0
layer_spacing = 0.543e-9 / 4
lattice_shift = np.sin(q * layer_spacing / 2) / (q * layer_spacing / 2) - 1
assert max(abs(heat_total), abs(dn_carriers / n), abs(lattice_shift)) < 0.01

print(f"Refractive index: {n:.2f}")
print(f"Sound speed: {v:.0f} m/s")
print(f"Probe wavelength: {wavelength*1e9:.0f} nm")
print(f"Wavelength of light in silicon: {wavelength/n*1e9:.1f} nm")
print(f"Selected acoustic wavelength: {wavelength/(2*n)*1e9:.1f} nm")
print(f"Selected acoustic wavenumber: {q*1e-9:.4f} rad/nm")
print(f"Oscillation period: {1e12/frequency:.2f} ps")
print(f"Brillouin frequency, formula: {frequency/1e9:.2f} GHz")
print(f"Frequency, layered calculation: {f_fit/1e9:.2f} GHz")
print(f"Shift on halving layers: {(f_fine-f_fit)/1e6:.3f} MHz")
print(f"Frequency, bipolar pulse: {f_bipolar/1e9:.2f} GHz")
print(f"Wrong: return path dropped: {n*v/wavelength/1e9:.2f} GHz")
print(f"Wrong: vacuum wavelength used: {2*v/wavelength/1e9:.2f} GHz")
print(f"Peak index change: {peak_dn:.1e}")
print(f"Pulse standard deviation: {sigma*1e9:.0f} nm")
print(f"Unperturbed reflectance: {R0:.4f}")
print(f"Reflectance oscillation amplitude: {amplitude_fit:.2e}")
print(f"Weak-scattering waveform error: {100*waveform_error:.3f} %")
print(f"Change for index +0.01: {frequency*0.01/n/1e9:.2f} GHz")
print(f"Change for speed +50 m/s: {frequency*50/v/1e9:.2f} GHz")
print(f"Rough elastic C11, C12, C44: {C11/1e9:.0f}, {C12/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"Rough density: {density:.0f} kg/m^3")
for name, speed in (("100", v100), ("110", v110), ("111", v111)):
    print(f"Elastic speed [{name}]: {speed:.0f} m/s")
    print(f"Frequency [{name}]: {2*n*speed/wavelength/1e9:.1f} GHz")
print(f"Frequency at 10 deg: {tilted_frequency(10)/1e9:.2f} GHz")
print(f"Shift at 10 deg: {100*(tilted_frequency(10)/frequency-1):.2f} %")
print(f"Frequency at 45 deg, formula: {tilted_frequency(45)/1e9:.2f} GHz")
print(f"Frequency at 45 deg, layered: {f_tilt_fit/1e9:.2f} GHz")
print(f"Heating: {heating:.0f} K")
print(f"Rough dn/dT: {dn_dT:.1e} 1/K")
print(f"Rough relative dv/dT: {dlnv_dT:.1e} 1/K")
print(f"Heating shift, index part: {100*heat_n:.2f} %")
print(f"Heating shift, speed part: {100*heat_v:.2f} %")
print(f"Heating shift, total: {100*heat_total:.2f} %")
print(f"Electron-hole pair density: {carriers*1e-6:.1e} cm^-3")
print(f"Rough combined optical mass of a pair: {optical_mass/m_e:.2f} electron masses")
print(f"Carrier index change: {dn_carriers:.4f}")
print(f"Carrier frequency shift, index part only: {100*dn_carriers/n:.2f} %")
print(f"Probe bandwidth (FWHM): {bandwidth*1e9:.0f} nm")
print(f"Rough dn/dlambda: {dn_dlambda*1e-9:.1e} 1/nm")
print(f"Group index: {n_group:.2f}")
print(f"Frequency spread (FWHM): {f_spread/1e9:.2f} GHz")
print(f"Bandwidth 1/e time, formula: {dephasing_time*1e9:.3f} ns")
print(f"Bandwidth 1/e time, numeric: {dephasing_numeric*1e9:.3f} ns")
print(f"Rough absorption coefficient: {alpha/100:.0f} 1/cm")
print(f"Absorption 1/e time, formula: {1e9/(alpha*v):.2f} ns")
print(f"Absorption 1/e time, layered: {1e9/decay_fit:.2f} ns")
print(f"Optical retardation shift, without index dispersion: {100*retardation:.4f} %")
print(f"Lattice dispersion shift: {100*lattice_shift:.5f} %")
print("PASS")
```

It prints:

```
Refractive index: 3.69
Sound speed: 8430 m/s
Probe wavelength: 800 nm
Wavelength of light in silicon: 216.8 nm
Selected acoustic wavelength: 108.4 nm
Selected acoustic wavenumber: 0.0580 rad/nm
Oscillation period: 12.86 ps
Brillouin frequency, formula: 77.77 GHz
Frequency, layered calculation: 77.77 GHz
Shift on halving layers: -0.000 MHz
Frequency, bipolar pulse: 77.77 GHz
Wrong: return path dropped: 38.88 GHz
Wrong: vacuum wavelength used: 21.07 GHz
Peak index change: 1.0e-04
Pulse standard deviation: 15 nm
Unperturbed reflectance: 0.3290
Reflectance oscillation amplitude: 1.56e-05
Weak-scattering waveform error: 0.015 %
Change for index +0.01: 0.21 GHz
Change for speed +50 m/s: 0.46 GHz
Rough elastic C11, C12, C44: 166, 64, 80 GPa
Rough density: 2330 kg/m^3
Elastic speed [100]: 8441 m/s
Frequency [100]: 77.9 GHz
Elastic speed [110]: 9148 m/s
Frequency [110]: 84.4 GHz
Elastic speed [111]: 9372 m/s
Frequency [111]: 86.5 GHz
Frequency at 10 deg: 77.68 GHz
Shift at 10 deg: -0.11 %
Frequency at 45 deg, formula: 76.33 GHz
Frequency at 45 deg, layered: 76.33 GHz
Heating: 50 K
Rough dn/dT: 3.0e-04 1/K
Rough relative dv/dT: -3.5e-05 1/K
Heating shift, index part: 0.41 %
Heating shift, speed part: -0.17 %
Heating shift, total: 0.23 %
Electron-hole pair density: 1.0e+19 cm^-3
Rough combined optical mass of a pair: 0.15 electron masses
Carrier index change: -0.0052
Carrier frequency shift, index part only: -0.14 %
Probe bandwidth (FWHM): 10 nm
Rough dn/dlambda: -7.0e-04 1/nm
Group index: 4.25
Frequency spread (FWHM): 1.12 GHz
Bandwidth 1/e time, formula: 0.473 ns
Bandwidth 1/e time, numeric: 0.473 ns
Rough absorption coefficient: 850 1/cm
Absorption 1/e time, formula: 1.40 ns
Absorption 1/e time, layered: 1.40 ns
Optical retardation shift, without index dispersion: -0.0104 %
Lattice dispersion shift: -0.00026 %
PASS
```
